# Transport and quantum lifetimes for point disorder in Dirac and Weyl materials: a numerical check

```python
"""Ratio of transport to quantum lifetime for scalar point disorder.

Result under test: tau_tr/tau_q = 2 (graphene), 3/2 (Weyl node),
1 (bilayer graphene, two-band model).
tau_q  : lifetime of the occupation of a Bloch state (golden rule)
tau_tr : time that gives the conductivity in the linear Boltzmann equation
F      : squared overlap of the pseudospin states before and after scattering
The Boltzmann equation is solved as a full linear system on Fermi surfaces
found by diagonalization; the closed formulas are then compared with it.
Energies in eV, lengths in nm, wavevectors in 1/nm unless a label says otherwise.
"""
import numpy as np
from scipy import constants as c


def two_level(hx, hy, hz):
    """Stack of matrices hx*sigma_x + hy*sigma_y + hz*sigma_z."""
    return np.moveaxis(np.array([[hz, hx - 1j * hy], [hx + 1j * hy, -hz]]), -1, 0)


def fermi_surface(hamiltonian, band, energy, directions, solid):
    """Fermi wavevectors, states, velocities (dE/dk) and density-of-states weights."""
    dim = directions.shape[1]

    def level(k):
        return np.linalg.eigvalsh(hamiltonian(k))[:, band]

    low, high = np.zeros(len(solid)), np.ones(len(solid))
    assert np.all(level(high[:, None] * directions) > energy)
    for _ in range(48):
        middle = 0.5 * (low + high)
        above = level(middle[:, None] * directions) > energy
        high = np.where(above, middle, high)
        low = np.where(above, low, middle)
    k = middle[:, None] * directions
    step = 1e-5
    velocity = np.stack([(level(k + step * e) - level(k - step * e)) / (2 * step)
                         for e in np.eye(dim)], axis=1)
    slope = np.sum(velocity * directions, axis=1)
    return {"k": k, "velocity": velocity,
            "weight": solid * middle ** (dim - 1) / slope,
            "volume": solid * middle ** dim / dim,
            "state": np.linalg.eigh(hamiltonian(k))[1][:, :, band]}


def join(first, second):
    return {key: np.concatenate([first[key], second[key]]) for key in first}


def overlaps(surface, vertex=None):
    psi = surface["state"]
    after = psi if vertex is None else psi @ vertex.T
    return np.abs(psi.conj() @ after.T) ** 2


def rates(surface, axis=0, strength=1.0, vertex=None):
    """Quantum and transport rates, both divided by the same golden-rule constant."""
    w, v = surface["weight"], surface["velocity"][:, axis]
    total = w.sum()
    gain = overlaps(surface, vertex) * strength * w[None, :]
    out = gain.sum(axis=1)
    # The added term removes the freedom to shift all occupations together.
    collision = np.diag(out) - gain + out.mean() * w[None, :] / total
    shift = np.linalg.solve(collision, v)
    tau = (w @ (v * shift)) / (w @ v ** 2)
    return (w @ out) / total ** 2, 1 / (tau * total)


def ratio(surface, **options):
    quantum, transport = rates(surface, **options)
    return quantum / transport


def transfer(surface):
    k = surface["k"]
    return np.linalg.norm(k[:, None, :] - k[None, :, :], axis=2)


def charged(surface, degeneracy, kappa, setback):
    """Squared Thomas-Fermi screened Coulomb potential, up to a constant.

    Thomas-Fermi screening takes the polarization as independent of q. In the
    two-band bilayer it grows with q, which weakens backscattering, so the ratio
    found with this potential is well below the one with the full static
    polarization. Scattering between nodes or valleys is left out.
    """
    dim = surface["k"].shape[1]
    coulomb = c.e / (4 * np.pi * c.epsilon_0) * 1e9
    density = degeneracy * surface["weight"].sum() / (2 * np.pi) ** dim
    q = transfer(surface)
    if dim == 2:
        screen = 2 * np.pi * coulomb * density / kappa
        return (np.exp(-q * setback) / (q + screen)) ** 2, screen
    screen = np.sqrt(4 * np.pi * coulomb * density / kappa)
    return 1 / (q ** 2 + screen ** 2) ** 2, screen


def close(value, expected, tolerance=1e-6):
    assert abs(value - expected) <= tolerance * max(1, abs(expected)), (value, expected)


# Angular grids: uniform circle; Gauss-Legendre times uniform on the sphere.
angle = 2 * np.pi * np.arange(240) / 240
circle = np.stack([np.cos(angle), np.sin(angle)], axis=1)
arc = np.full(240, 2 * np.pi / 240)
node, node_weight = np.polynomial.legendre.leggauss(16)
azimuth = 2 * np.pi * np.arange(32) / 32
cz, az = [x.ravel() for x in np.meshgrid(node, azimuth, indexing="ij")]
sphere = np.stack([np.sqrt(1 - cz ** 2) * np.cos(az),
                   np.sqrt(1 - cz ** 2) * np.sin(az), cz], axis=1)
patch = np.repeat(node_weight, 32) * 2 * np.pi / 32

# Inputs: rough typical values.
sheet_density = 1e12            # cm^-2
v_graphene, v_weyl = 1e6, 3e5   # m/s
gamma1 = 0.38                   # eV, interlayer coupling
v_warp = 1e5                    # m/s, trigonal-warping velocity
weyl_energy = 0.020             # eV
weyl_nodes = 24
temperature = 4.0               # K
disorder_range = 1.0            # nm, Gaussian range
setback = 1.0                   # nm, distance of charges from the sheet
kappa_sheet, kappa_weyl = 2.5, 20.0
lattice = 0.246                 # nm, graphene lattice constant
node_separation = 0.5           # 1/nm
tilt = 0.3
half_gap = 0.010                # eV

hv = c.hbar * v_graphene / c.e * 1e9
hw = c.hbar * v_weyl / c.e * 1e9
h3 = c.hbar * v_warp / c.e * 1e9
k_sheet = np.sqrt(np.pi * sheet_density * 1e-14)
mass = gamma1 * c.e / (2 * v_graphene ** 2)
curvature = c.hbar ** 2 / (2 * mass) / c.e * 1e18


def graphene(k):
    return two_level(hv * k[:, 0], hv * k[:, 1], 0 * k[:, 0])


def other_valley(k):
    return two_level(-hv * k[:, 0], hv * k[:, 1], 0 * k[:, 0])


def weyl(k):
    return two_level(hw * k[:, 0], hw * k[:, 1], hw * k[:, 2])


def mirror_weyl(k):
    return two_level(hw * k[:, 0], hw * k[:, 1], -hw * k[:, 2])


def stretched_weyl(k):
    return two_level(hw * k[:, 0], 0.8 * hw * k[:, 1], 0.5 * hw * k[:, 2])


def tilted_weyl(k):
    return weyl(k) + tilt * hw * k[:, 2, None, None] * np.eye(2)


def bilayer(k, gap=0.0):
    x, y = k.T
    return two_level(-curvature * (x ** 2 - y ** 2), -curvature * 2 * x * y,
                     gap + 0 * x)


def four_band(k, warp=0.0):
    """Basis: A and B sites of layer 1, then A and B sites of layer 2."""
    p = k[:, 0] + 1j * k[:, 1]
    h = np.zeros((len(k), 4, 4), complex)
    h[:, 0, 1] = h[:, 2, 3] = hv * p.conj()
    h[:, 1, 0] = h[:, 3, 2] = hv * p
    h[:, 1, 2] = h[:, 2, 1] = gamma1
    h[:, 0, 3], h[:, 3, 0] = warp * p, warp * p.conj()
    return h


print(f"input v graphene, Weyl = {v_graphene:.1e}, {v_weyl:.1e} m/s")
print(f"input sheet density = {sheet_density:.1e} cm^-2")
print(f"input bilayer coupling gamma1 = {gamma1:.2f} eV")
print(f"bilayer mass = {mass / c.m_e:.4f} electron masses")
print(f"input temperature = {temperature:.1f} K")

cases = [
    ("graphene", graphene, hv * k_sheet, circle, arc, 100e-15, 4, kappa_sheet,
     lambda x: (1 + x) / 2, 1 / 4, 2.0),
    ("Weyl", weyl, weyl_energy, sphere, patch, 300e-15, weyl_nodes, kappa_weyl,
     lambda x: (1 + x) / 2, 1 / 3, 1.5),
    ("bilayer", bilayer, curvature * k_sheet ** 2, circle, arc, 100e-15, 4,
     kappa_sheet, lambda x: x ** 2, 1 / 2, 1.0)]
surfaces = {}
for (name, ham, energy, dirs, solid, tau_q, degeneracy, kappa,
     overlap_formula, transport_average, expected) in cases:
    s = surfaces[name] = fermi_surface(ham, 1, energy, dirs, solid)
    cosine = dirs @ dirs.T
    F = overlaps(s)
    assert np.allclose(F, overlap_formula(cosine), atol=1e-8)
    quantum, transport = rates(s)
    close(quantum, 1 / 2)
    close(transport, transport_average)
    found = quantum / transport
    close(found, expected)
    row = F[0] * s["weight"]
    mean_cosine = row @ cosine[0] / row.sum()
    close(found, 1 / (1 - mean_cosine))

    k_f = np.linalg.norm(s["k"][0])
    speed = np.linalg.norm(s["velocity"][0]) * c.e * 1e-9 / c.hbar
    tau_tr = found * tau_q
    # Mobility from the conductivity sum over the surface, then the short formula.
    inverse_mass = s["weight"] @ s["velocity"][:, 0] ** 2 / s["volume"].sum()
    mobility = c.e * tau_tr * inverse_mass * c.e * 1e-18 / c.hbar ** 2 * 1e4
    short_formula = c.e * tau_tr * speed / (c.hbar * k_f * 1e9) * 1e4
    close(mobility, short_formula)
    dim = dirs.shape[1]
    filling = degeneracy * s["volume"].sum() / (2 * np.pi) ** dim
    if dim == 2:
        close(filling * 1e14 / sheet_density, 1)
    potential, screen = charged(s, degeneracy, kappa, setback)
    charged_ratio = ratio(s, strength=potential)
    # Angular formula for a general central potential, against the linear system.
    if dim == 2:
        kernel = overlap_formula(np.cos(angle)) * potential[0]
        close(charged_ratio, kernel.sum() / (kernel @ (1 - np.cos(angle))))
    smooth = ratio(s, strength=np.exp(-(transfer(s) * disorder_range) ** 2))
    broadening = c.hbar / (2 * tau_q) / c.e
    print(f"{name}: <F> = {quantum:.4f}, <F(1-cos)> = {transport:.4f}")
    print(f"{name}: mean cosine = {mean_cosine:.4f}, tau_tr/tau_q = {found:.4f}")
    print(f"{name}: k_F = {k_f:.4f} 1/nm, E_F = {energy * 1e3:.2f} meV")
    print(f"{name}: speed = {speed:.3e} m/s, k_F*v*tau_q = {k_f * speed * tau_q * 1e9:.2f}")
    print(f"{name}: input tau_q = {tau_q * 1e15:.0f} fs, tau_tr = {tau_tr * 1e15:.0f} fs")
    print(f"{name}: mobility = {mobility:.0f} cm2/Vs; from tau_q = {mobility / found:.0f}")
    print(f"{name}: half-width = {broadening * 1e3:.2f} meV, /E_F = {broadening / energy:.3f}")
    print(f"{name}: kT/E_F = {c.k * temperature / c.e / energy:.4f}")
    print(f"{name}: ratio, Gaussian range {disorder_range:.1f} nm = {smooth:.3f}")
    print(f"{name}: ratio, charged = {charged_ratio:.2f}, screening q = {screen:.3f} 1/nm")
    if dim == 3:
        print(f"Weyl: density in {degeneracy} nodes = {filling * 1e21:.2e} cm^-3")
print(f"input kappa sheets, Weyl = {kappa_sheet}, {kappa_weyl}; setback = {setback} nm")

# Atomic defect on one sublattice site couples both valleys through one component.
one_site = np.diag([1.0, 0.0])
valleys = join(surfaces["graphene"],
               fermi_surface(other_valley, 1, hv * k_sheet, circle, arc))
sharp = ratio(valleys, vertex=one_site)
close(sharp, 1)
valley_distance = 4 * np.pi / (3 * lattice)
suppression = -(valley_distance * disorder_range) ** 2 / np.log(10)
print(f"graphene: ratio, atomic one-site defect = {sharp:.4f}")
print(f"graphene: valley distance = {valley_distance:.2f} 1/nm (a = {lattice} nm)")
print(f"graphene: log10 intervalley factor at that range = {suppression:.0f}")

# Bilayer: gap in the two-band model, then all four bands, then trigonal warping.
gapped = fermi_surface(lambda k: bilayer(k, half_gap), 1,
                       np.hypot(curvature * k_sheet ** 2, half_gap), circle, arc)
gapped_ratio = ratio(gapped)
close(gapped_ratio, 1)
energy4 = np.linalg.eigvalsh(four_band(np.array([[k_sheet, 0.0]])))[0, 2]
ratio4 = ratio(fermi_surface(four_band, 2, energy4, circle, arc))
mix = energy4 / (energy4 + gamma1)
close(ratio4, (mix ** 2 + 0.5) / (mix ** 2 + 0.5 - mix))
warped = fermi_surface(lambda k: four_band(k, h3), 2, energy4, circle, arc)
warped_ratio = ratio(warped)
close(ratio(warped, axis=1), warped_ratio, 1e-5)
print(f"bilayer: ratio with half-gap {half_gap * 1e3:.0f} meV = {gapped_ratio:.4f}")
print(f"bilayer four-band: E_F = {energy4 * 1e3:.2f} meV, s = {mix:.4f}")
print(f"bilayer four-band: ratio = {ratio4:.3f}")
print(f"bilayer with warping v3 = {v_warp:.1e} m/s: ratio = {warped_ratio:.3f}")

# Weyl node: unequal velocities, tilt, and a mirror-related partner node.
# The mirror is one that leaves the pseudospin unchanged. The pair has linear cones
# and a constant eta, so its ratios are estimates for nodes this close together.
stretched = fermi_surface(stretched_weyl, 1, weyl_energy, sphere, patch)
stretched_ratios = [ratio(stretched, axis=i) for i in range(3)]
for value in stretched_ratios:
    close(value, 1.5, 1e-4)   # quadrature error on the ellipsoid
tilted = fermi_surface(tilted_weyl, 1, weyl_energy, sphere, patch)
partner = fermi_surface(mirror_weyl, 1, weyl_energy, sphere, patch)
both = join(surfaces["Weyl"], partner)
eta = np.exp(-(node_separation * disorder_range) ** 2)
for strength in (eta, 1.0):
    block = np.kron([[1, strength], [strength, 1]], np.ones((len(patch), len(patch))))
    across, along = ratio(both, axis=0, strength=block), ratio(both, axis=2, strength=block)
    close(across, 1.5)
    close(along, 1.5 * (1 + strength) / (1 + 2 * strength))
    print(f"Weyl pair, eta = {strength:.3f}: ratio along = {along:.3f}, across = {across:.3f}")
print(f"input Weyl node separation = {node_separation} 1/nm")
print("Weyl, velocities 1:0.8:0.5: ratios = "
      + ", ".join(f"{value:.4f}" for value in stretched_ratios))
print(f"Weyl, tilt {tilt}: ratio along = {ratio(tilted, axis=2):.3f}, "
      f"across = {ratio(tilted, axis=0):.3f}")
print("done: every assertion held")
```

Running it gives:

```
input v graphene, Weyl = 1.0e+06, 3.0e+05 m/s
input sheet density = 1.0e+12 cm^-2
input bilayer coupling gamma1 = 0.38 eV
bilayer mass = 0.0334 electron masses
input temperature = 4.0 K
graphene: <F> = 0.5000, <F(1-cos)> = 0.2500
graphene: mean cosine = 0.5000, tau_tr/tau_q = 2.0000
graphene: k_F = 0.1772 1/nm, E_F = 116.67 meV
graphene: speed = 1.000e+06 m/s, k_F*v*tau_q = 17.72
graphene: input tau_q = 100 fs, tau_tr = 200 fs
graphene: mobility = 17143 cm2/Vs; from tau_q = 8572
graphene: half-width = 3.29 meV, /E_F = 0.028
graphene: kT/E_F = 0.0030
graphene: ratio, Gaussian range 1.0 nm = 2.064
graphene: ratio, charged = 3.13, screening q = 0.620 1/nm
Weyl: <F> = 0.5000, <F(1-cos)> = 0.3333
Weyl: mean cosine = 0.3333, tau_tr/tau_q = 1.5000
Weyl: k_F = 0.1013 1/nm, E_F = 20.00 meV
Weyl: speed = 3.000e+05 m/s, k_F*v*tau_q = 9.12
Weyl: input tau_q = 300 fs, tau_tr = 450 fs
Weyl: mobility = 20250 cm2/Vs; from tau_q = 13500
Weyl: half-width = 1.10 meV, /E_F = 0.055
Weyl: kT/E_F = 0.0172
Weyl: ratio, Gaussian range 1.0 nm = 1.510
Weyl: ratio, charged = 1.82, screening q = 0.239 1/nm
Weyl: density in 24 nodes = 4.21e+17 cm^-3
bilayer: <F> = 0.5000, <F(1-cos)> = 0.5000
bilayer: mean cosine = 0.0000, tau_tr/tau_q = 1.0000
bilayer: k_F = 0.1772 1/nm, E_F = 35.82 meV
bilayer: speed = 6.140e+05 m/s, k_F*v*tau_q = 10.88
bilayer: input tau_q = 100 fs, tau_tr = 100 fs
bilayer: mobility = 5263 cm2/Vs; from tau_q = 5263
bilayer: half-width = 3.29 meV, /E_F = 0.092
bilayer: kT/E_F = 0.0096
bilayer: ratio, Gaussian range 1.0 nm = 1.049
bilayer: ratio, charged = 1.69, screening q = 1.010 1/nm
input kappa sheets, Weyl = 2.5, 20.0; setback = 1.0 nm
graphene: ratio, atomic one-site defect = 1.0000
graphene: valley distance = 17.03 1/nm (a = 0.246 nm)
graphene: log10 intervalley factor at that range = -126
bilayer: ratio with half-gap 10 meV = 1.0000
bilayer four-band: E_F = 32.96 meV, s = 0.0798
bilayer four-band: ratio = 1.187
bilayer with warping v3 = 1.0e+05 m/s: ratio = 1.286
Weyl pair, eta = 0.779: ratio along = 1.043, across = 1.500
Weyl pair, eta = 1.000: ratio along = 1.000, across = 1.500
input Weyl node separation = 0.5 1/nm
Weyl, velocities 1:0.8:0.5: ratios = 1.5000, 1.5000, 1.5000
Weyl, tilt 0.3: ratio along = 1.635, across = 1.496
done: every assertion held
```
